\section*{Angular Dispersion of Extraordinary Phonons in Uniaxial Polar Crystals}

In a uniaxial polar crystal the extraordinary long-wavelength phonons whose wavevector makes an angle $\theta$ with the optic axis have, when retardation is neglected, the frequencies at which the longitudinal permittivity vanishes:
\begin{equation}
\varepsilon_L(\omega,\theta)=\varepsilon_1(\omega)\sin^2\theta+\varepsilon_3(\omega)\cos^2\theta=0,\qquad 0<\theta<90^\circ. \label{cond}
\end{equation}
The subscript 1 denotes the directions perpendicular to the axis and 3 the direction along it. With one undamped polar mode per direction, of transverse frequency $T_a$, longitudinal frequency $L_a>T_a$ and permittivity $e_a>0$ above the resonance, the squared frequency $x=\omega^2$ obeys
\begin{equation}
e_1\sin^2\theta\,(L_1^2-x)(T_3^2-x)+e_3\cos^2\theta\,(L_3^2-x)(T_1^2-x)=0. \label{quad}
\end{equation}
This quadratic has two roots, so there are two extraordinary branches. At $\theta=0$ and $\theta=90^\circ$ one of them is a purely transverse vibration without electric field. It is then a limit of zeros of $\varepsilon_L$ and not itself a zero, which is why (\ref{cond}) is stated for inner angles.

The derivation starts from Maxwell's equations, so that the neglected term is visible. The field equations are written as in atomic units, with $\mathbf D=\mathbf E+4\pi\mathbf P$, and the crystal is non-magnetic. For a plane wave $e^{i(\mathbf q\cdot\mathbf r-\omega t)}$ they give $\mathbf q\times\mathbf E=(\omega/c)\mathbf B$ and $\mathbf q\times\mathbf B=-(\omega/c)\mathbf D$. Eliminating $\mathbf B$, and writing $\mathbf q=q\mathbf u$ and $\kappa=cq/\omega$, one finds
\begin{equation}
\kappa^2\left[\mathbf E-\mathbf u(\mathbf u\cdot\mathbf E)\right]=\boldsymbol\varepsilon\,\mathbf E. \label{wave}
\end{equation}
Let $\mathbf u$ lie in the plane of the axis and one perpendicular direction, with components $u_1=\sin\theta$ and $u_3=\cos\theta$. A field normal to this plane obeys $\kappa^2=\varepsilon_1$. This is the ordinary wave; for $\kappa\to\infty$ its phonon sits at the pole of $\varepsilon_1$, at $\omega=T_1$ for every angle. A field in the plane is the extraordinary wave, and it obeys
\begin{equation}
\begin{pmatrix}\kappa^2u_3^2-\varepsilon_1&-\kappa^2u_1u_3\\-\kappa^2u_1u_3&\kappa^2u_1^2-\varepsilon_3\end{pmatrix}
\begin{pmatrix}E_1\\E_3\end{pmatrix}=0.
\end{equation}
In the determinant the terms $\kappa^4u_1^2u_3^2$ cancel. What remains is
\begin{equation}
\varepsilon_1\varepsilon_3=\kappa^2\left(\varepsilon_1u_1^2+\varepsilon_3u_3^2\right)=\kappa^2\varepsilon_L. \label{full}
\end{equation}
Neglecting retardation means letting $\kappa\to\infty$. If $\varepsilon_1$ and $\varepsilon_3$ stay finite, (\ref{full}) then requires $\varepsilon_L=0$. The same limit of (\ref{wave}) forces $\mathbf E$ to be parallel to $\mathbf u$. The condition is therefore Gauss's law for a longitudinal field, $\mathbf u\cdot\mathbf D=\varepsilon_LE=0$. The transverse part of $\mathbf D$ need not vanish.

The axial directions show why finiteness matters. At $\theta=0$, (\ref{full}) reads $\varepsilon_3(\varepsilon_1-\kappa^2)=0$. One solution is $\varepsilon_3=0$, the longitudinal mode at $L_3$. The other is $\varepsilon_1=\kappa^2$, which moves to the pole $T_1$ as $\kappa\to\infty$. There $\varepsilon_L=\varepsilon_3(T_1)$, which is in general not zero. At $90^\circ$ the subscripts exchange their roles, and the two solutions are $L_1$ and $T_3$.

The permittivities follow from the lattice motion. Let $Q_a$ be the mass-weighted normal coordinate of the polar mode along direction $a$, and let $S_a$ measure its coupling to the field:
\begin{equation}
(T_a^2-\omega^2)Q_a=\frac{S_a}{\sqrt{4\pi}}E_a,\qquad
P_a=\frac{S_a}{\sqrt{4\pi}}Q_a+\frac{e_a-1}{4\pi}E_a. \label{lattice}
\end{equation}
The first term of $P_a$ is ionic. The second is the response of everything much faster than the mode, which for an isolated phonon means the electrons. Inserting $Q_a$ into $D_a=E_a+4\pi P_a$ gives
\begin{equation}
\varepsilon_a=e_a+\frac{S_a^2}{T_a^2-\omega^2}. \label{lorentz}
\end{equation}
This vanishes at $\omega^2=T_a^2+S_a^2/e_a$, which defines $L_a^2$. Hence $S_a^2=e_a(L_a^2-T_a^2)$, and over a common denominator
\begin{equation}
\varepsilon_a=e_a\frac{L_a^2-\omega^2}{T_a^2-\omega^2},\qquad \varepsilon_a(0)=e_a\frac{L_a^2}{T_a^2}. \label{factor}
\end{equation}

Putting (\ref{factor}) into (\ref{cond}) and multiplying by $(T_1^2-x)(T_3^2-x)$ gives (\ref{quad}). The multiplication adds no false root when $T_1\neq T_3$: at $x=T_1^2$, for instance, the left side of (\ref{quad}) is $e_1u_1^2(L_1^2-T_1^2)(T_3^2-T_1^2)\neq0$. If $T_1=T_3$, the root $x=T_1^2$ is at every angle a vibration without field, whose ionic polarization is perpendicular to $\mathbf q$. Collecting powers of $x$ yields $Ax^2-Bx+C=0$ with
\begin{align}
A&=e_1u_1^2+e_3u_3^2,\nonumber\\
B&=e_1u_1^2(L_1^2+T_3^2)+e_3u_3^2(L_3^2+T_1^2),\nonumber\\
C&=e_1u_1^2L_1^2T_3^2+e_3u_3^2L_3^2T_1^2, \label{abc}
\end{align}
and therefore
\begin{equation}
\omega_\pm^2=\frac{B\pm\sqrt{B^2-4AC}}{2A}. \label{roots}
\end{equation}

That both roots are real and positive can be read from (\ref{lorentz}). Each $\varepsilon_a$ rises with frequency, since $d\varepsilon_a/d\omega=2\omega S_a^2/(T_a^2-\omega^2)^2>0$, and so does $\varepsilon_L$. If $T_1=T_3$, one root is $T_1^2$, as just seen, and the other is the single zero above the common pole. If $T_1\neq T_3$, there are two poles. Below the lower pole $\varepsilon_L$ starts from a positive static value and has no zero. Between the two poles it climbs from $-\infty$ to $+\infty$ and has one zero. Above the upper pole it climbs from $-\infty$ to $A>0$ and has one more. At each zero $\varepsilon_1$ and $\varepsilon_3$ have opposite signs, because their positively weighted sum vanishes; the only exception is $L_1=L_3$, where both can vanish together.

The same modes can be found without a permittivity, by eliminating the field from the equations of motion. With $\mathbf E=E\mathbf u$, the condition $\mathbf u\cdot\mathbf D=0$ reads $AE+\sqrt{4\pi}\sum_bS_bu_bQ_b=0$. Inserting this $E$ into (\ref{lattice}) gives
\begin{equation}
\sum_bM_{ab}Q_b=xQ_a,\qquad M_{ab}=T_a^2\delta_{ab}+\frac{S_aS_bu_au_b}{A}. \label{matrix}
\end{equation}
The second term is the restoring force of the macroscopic field. It depends on the direction of $\mathbf q$ but not on its length, so for wavevectors small on the scale of the lattice, but still far above $\omega/c$, the frequency depends on the direction of $\mathbf q$. For $q\ll\omega/c$ retardation cannot be neglected, and by (\ref{full}) the frequencies that stay finite as $q\to0$ tend to $L_1$ and $L_3$ for every direction. At inner angles the off-diagonal element is not zero, so the two eigenvalues of this symmetric matrix cannot coincide and the branches do not cross.

The end points are consequently joined in order of frequency: the lower branch runs from the smaller of $T_1,L_3$ at $0^\circ$ to the smaller of $T_3,L_1$ at $90^\circ$, and the upper branch joins the larger ones. To see that the path is monotonic, divide (\ref{quad}) by $A$ and define the weight $w=e_1u_1^2/A$, which grows from 0 to 1 with $\theta$:
\begin{equation}
w(L_1^2-x)(T_3^2-x)+(1-w)(L_3^2-x)(T_1^2-x)=0. \label{weight}
\end{equation}
This is linear in $w$. A given $x$ can solve it for two different $w$ only if both products vanish, which, as $L_a>T_a$, requires $L_1=L_3$ or $T_1=T_3$. Otherwise no branch takes the same value twice, and being continuous it is monotonic. In the exceptional cases the common frequency is a constant root, and the other root is linear in $w$ after the common factor is removed.

Two combinations of the roots are simple. Their sum is $\omega_+^2+\omega_-^2=B/A$. Their product is $C/A$, and since $e_aL_a^2=\varepsilon_a(0)T_a^2$ by (\ref{factor}),
\begin{equation}
\omega_+^2\omega_-^2=T_1^2T_3^2\,\frac{\varepsilon_1(0)u_1^2+\varepsilon_3(0)u_3^2}{e_1u_1^2+e_3u_3^2}. \label{lst}
\end{equation}
For given transverse frequencies, the ratio of the static to the high-frequency longitudinal permittivity thus fixes the product of the two extraordinary frequencies. A large ionic share of the permittivity goes with a wide separation between longitudinal and transverse frequencies.

Two limits make the branches easy to picture. Let the averages be $\bar T=wT_3^2+(1-w)T_1^2$ and $\bar L=wL_1^2+(1-w)L_3^2$, and the anisotropies $\Delta_T=T_3^2-T_1^2$ and $\Delta_L=L_3^2-L_1^2$. Then $T_3^2=\bar T+(1-w)\Delta_T$, $T_1^2=\bar T-w\Delta_T$, $L_1^2=\bar L-(1-w)\Delta_L$ and $L_3^2=\bar L+w\Delta_L$. On substitution into (\ref{weight}) the terms linear in $\Delta_T$ cancel, as do those linear in $\Delta_L$. The products add up to $-w(1-w)[(1-w)+w]\Delta_T\Delta_L$, so that
\begin{equation}
(\bar L-x)(\bar T-x)=w(1-w)\Delta_T\Delta_L. \label{aniso}
\end{equation}
No approximation has been made so far. If the anisotropies are small compared with $\bar L-\bar T$, the right side is of second order, and
\begin{equation}
\omega_-^2\simeq wT_3^2+(1-w)T_1^2,\qquad \omega_+^2\simeq wL_1^2+(1-w)L_3^2. \label{lim1}
\end{equation}
If also $e_1\simeq e_3$, then $w\simeq\sin^2\theta$, and one branch is nearly transverse and the other nearly longitudinal at all angles. The long-range field is then stronger than the crystal's preference for its axes and sorts the vibrations by their direction relative to $\mathbf q$. If $e_1$ and $e_3$ differ, the field of the upper branch is still longitudinal, but its ionic polarization has components proportional to $e_au_a$ and is tilted away from $\mathbf q$.

In the opposite limit the splittings $G_a=L_a^2-T_a^2$ are small compared with $|\Delta_T|$. The diagonal elements of (\ref{matrix}) are $M_{11}=T_1^2+wG_1$ and $M_{33}=T_3^2+(1-w)G_3$, and the secular equation is
\begin{equation}
(M_{11}-x)(M_{33}-x)=w(1-w)G_1G_3. \label{split}
\end{equation}
The right side is again of second order, and the frequencies tend to
\begin{equation}
x\simeq T_1^2+w(L_1^2-T_1^2),\qquad x\simeq T_3^2+(1-w)(L_3^2-T_3^2). \label{lim2}
\end{equation}
Now the ions keep moving along or across the crystal axis. The perpendicular vibration is transverse at $0^\circ$ and longitudinal at $90^\circ$, rising from $T_1$ to $L_1$, while the axial one falls from $L_3$ to $T_3$.

The character between these limits follows from (\ref{lattice}) with $E_a=Eu_a$. The ionic polarization is
\begin{equation}
P_a^{\rm ion}\propto\frac{S_a^2u_a}{T_a^2-x}=(\varepsilon_a-e_a)u_a, \label{pol}
\end{equation}
and its longitudinal fraction is $F=(\mathbf u\cdot\mathbf P^{\rm ion})^2/|\mathbf P^{\rm ion}|^2$.

A numerical case is taken in the regime of the band of crystalline $\alpha$-quartz, SiO$_2$, near 60 meV. The values are rough and rounded: $T_1=56$, $L_1=63$, $T_3=61$ and $L_3=68$ meV, with $e_1=3.1$ and $e_3=2.8$. Frequencies are quoted as $\hbar\omega$. Quartz has further polar bands on both sides of this one, so $e_a$ here stands for the electrons and the other bands together, evaluated near 62 meV. At $\theta=45^\circ$, where $u_1^2=u_3^2=1/2$, (\ref{abc}) gives
\begin{align*}
A&=\tfrac12(3.1+2.8)=2.95,\\
B&=\tfrac12\left[3.1(63^2+61^2)+2.8(68^2+56^2)\right]=22783.5\ \mathrm{meV^2},\\
C&=\tfrac12\left[3.1\cdot63^2\cdot61^2+2.8\cdot68^2\cdot56^2\right]=4.3193\times10^7\ \mathrm{meV^4}.
\end{align*}
The roots are $x=3341.5$ and $4381.7\ \mathrm{meV^2}$, so the frequencies are 57.8 and 66.2 meV, or 466 and 534 cm$^{-1}$. The dependence on angle is as follows; the third decimal serves comparison within the model and is not a claim about quartz.
\begin{center}
\begin{tabular}{ccccc}
$\theta$ & $\omega_-$ (meV) & $\omega_+$ (meV) & $F_-$ & $F_+$\\
$0^\circ$ & 56.000 & 68.000 & 0.000 & 1.000\\
$15^\circ$ & 56.219 & 67.781 & 0.011 & 0.990\\
$30^\circ$ & 56.848 & 67.153 & 0.041 & 0.962\\
$45^\circ$ & 57.806 & 66.194 & 0.086 & 0.919\\
$60^\circ$ & 58.986 & 65.014 & 0.131 & 0.876\\
$75^\circ$ & 60.232 & 63.768 & 0.126 & 0.880\\
$90^\circ$ & 61.000 & 63.000 & 0.000 & 1.000
\end{tabular}
\end{center}
The lower branch rises by 5 meV and the upper falls by 5 meV. At the tabulated inner angles neither is purely transverse or longitudinal. At $45^\circ$ the lower mode has $\varepsilon_1=-9.463$ and $\varepsilon_3=+9.463$, so by (\ref{pol}) its polarization components are in the ratio $-12.563:6.663$. Then $F_-=\frac12(-12.563+6.663)^2/(12.563^2+6.663^2)=0.086$.

The two frequencies add up to 124 meV at every angle within rounding. This comes from the chosen parameters, for which $T_1+L_3=T_3+L_1=124$ meV, together with the closeness of the products $T_1L_3=3808$ and $T_3L_1=3843\ \mathrm{meV^2}$. Had these products been equal as well, $B/A$ and $C/A$ would not depend on angle and neither branch would disperse. Their small difference is what moves the roots, and it changes the sum by less than 0.001 meV.

Neither limit is accurate here, because $\Delta_T=585\ \mathrm{meV^2}$ is not far below the splittings $G_1=833$ and $G_3=903\ \mathrm{meV^2}$. At $45^\circ$ the small-anisotropy formulas (\ref{lim1}) give 58.7 and 65.4 meV, off by 0.9 and 0.8 meV. The small-splitting formulas (\ref{lim2}) give 59.8 and 64.4 meV, off by 2.0 and 1.8 meV. Both place the branches too close together, since the positive right sides of (\ref{aniso}) and (\ref{split}) push the roots apart.

The neglect of retardation can be judged from (\ref{full}). To first order in $1/\kappa^2$ the frequency shifts by
\begin{equation}
\delta\omega=\frac{\varepsilon_1\varepsilon_3}{\kappa^2\,\partial\varepsilon_L/\partial\omega},
\end{equation}
which is negative, because the permittivities have opposite signs and the derivative is positive. Raman backscattering of 532 nm light in a medium of index 1.55 selects $q=0.0366\ \mathrm{nm^{-1}}$, so $\kappa=125$ for the lower branch. The full determinant then gives shifts at $45^\circ$ of $-0.0013$ and $-0.0002$ meV. The condition $\varepsilon_L=0$ itself is more delicate near the axis. On the lower branch $\varepsilon_1$ grows without limit as $\theta\to0$, and comparing $\varepsilon_1\varepsilon_3$ with $\kappa^2\varepsilon_1u_1^2$ shows that $\sin^2\theta\gg\varepsilon_3/\kappa^2$ is needed. With $\varepsilon_3(T_1)=7.12$ this means angles well above about $1^\circ$. The same care is needed within about $0.6^\circ$ of $90^\circ$, where the lower branch approaches the pole of $\varepsilon_3$. Even where $\varepsilon_L=0$ fails near the axis, the field stays nearly longitudinal as long as $\sin\theta$ is well above $\varepsilon_3/\kappa^2$, which corresponds to about $0.02^\circ$. The frequency hardly suffers: at $\theta=0$ the solution $\varepsilon_1=\kappa^2$ lies only about $S_1^2/(2T_1\kappa^2)\approx0.001$ meV below $T_1$.

Other omissions matter more, again at $45^\circ$. Damping enters by replacing $\omega^2$ with $\omega^2+i\gamma_a\omega$ in (\ref{factor}). Rough values $\gamma_1=0.6$ and $\gamma_3=0.8$ meV shift the real parts of the complex roots by about $-0.001$ meV but give the lines full widths of about 0.6 and 0.8 meV. Heating by 100 K, with an assumed uniform softening of $3\times10^{-5}$ per kelvin, lowers both branches by 0.2 meV. Treating two further bands per direction explicitly, with rough frequencies and unchanged $T_a$ and $L_a$, moves the two modes by only 0.03 and 0.02 meV. These digits depend on the bands chosen, so only the size, a few hundredths of a meV, is meaningful. By (\ref{weight}) the background enters only through the ratio $e_1/e_3$, taken at the frequency of the mode. Since $e_1$ and $e_3$ already contain these bands near 62 meV, the ratio changes little: with the two further bands it is 1.14 at the lower mode and 1.08 at the upper, within 3\% of the value 1.11 used. The static permittivity fares worse: the one-band model gives 3.9 across the axis and 3.5 along it, against 4.2 and 4.5 with the two further bands included. These are not yet the values of quartz, which has more polar bands. A background fitted inside one band should not be carried down to zero frequency.

Spatial dispersion sets the lower limit on length. Two scales serve as rough guides to its size for a cell length $a\approx0.54$ nm: $\omega[1-\cos(qa/2)]$ for a band that is flat at $q=0$, and $\omega\sin(qa/2)$ for one that is as steep as an acoustic chain. They are estimates, not computed shifts of quartz, and the first is not a lower bound: the optical branch of a simple diatomic chain shifts by about a quarter of it or less. For the upper branch at the Raman wavevector they are 0.003 and 0.7 meV. At $q=\pi/t=0.63\ \mathrm{nm^{-1}}$, the smallest nonzero standing-wave value in a film of thickness $t=5$ nm with the same boundary condition on both faces, they are 1 and 11 meV, to be compared with the whole angular variation of 5 meV.

This bears directly on gate stacks. The SiO$_2$ of a transistor gate is amorphous, hence isotropic on average, and for $\varepsilon_1=\varepsilon_3$ condition (\ref{cond}) loses its angle: the 5 meV variation found for the crystal is absent. The example's permittivity is also low by the standards of high-$k$ oxides. In a crystalline uniaxial dielectric the angular dependence returns, and where the ionic splitting far exceeds the anisotropy, (\ref{lim1}) is the appropriate form, provided that each direction has a single, well-isolated polar mode. Many oxides have several overlapping polar modes per direction; (\ref{cond}) must then be solved with all of them in the permittivities, and there are more than two extraordinary branches. In films a few nanometres thick, however, the interfaces replace the single plane wave by standing and interface modes, and spatial dispersion may rival the angular effect. There the bulk formula gives a first orientation rather than a mode frequency good to 1 meV. The numerical output lists the inputs and results for the example.

\section*{Computed values}
\begin{verbatim}
Rough inputs, alpha-quartz regime
T_perp, L_perp = 56, 63 meV
T_par, L_par = 61, 68 meV
background e_perp, e_par = 3.1, 2.8
angle(deg) lower upper(meV) long.fraction low up
 0  56.000  68.000  0.000  1.000
15  56.219  67.781  0.011  0.990
30  56.848  67.153  0.041  0.962
45  57.806  66.194  0.086  0.919
60  58.986  65.014  0.131  0.876
75  60.232  63.768  0.126  0.880
90  61.000  63.000  0.000  1.000
eps_par at T_perp = 7.122
Details at 45 deg
A = 2.9500
B = 22783.500 meV^2
C = 4.319262e+07 meV^4
x_lower, x_upper = 3341.544, 4381.676 meV^2
lower, upper = 466.2, 533.9 cm^-1
eps_perp, eps_par at lower = -9.463, 9.463
eps_perp, eps_par at upper = 1.027, -1.027
small-anisotropy limit = 58.680, 65.421 meV
small-splitting limit = 59.780, 64.417 meV
Neglected effects at 45 deg (lower, upper)
Raman: wavelength 532 nm, index 1.55
Raman backscattering q = 0.0366 nm^-1
cq/omega at lower branch = 125.0
retardation shift = -1.26e-03, -1.79e-04 meV
damping perp, par = 0.6, 0.8 meV (rough)
damping shift = -7.06e-04, -1.30e-03 meV
full width = 0.645, 0.755 meV
electronic permittivity = 2.4 (rough)
other perp T-L: 49-50, 133-153 meV
other par T-L: 45-48, 134-154 meV
background at 62 meV: perp 3.159, par 2.861
other-band shift = 0.029, 0.024 meV
static, one band: perp 3.923, par 3.479
static, three bands: perp 4.185, par 4.482
softening = 3e-05 per K (rough), heating 100 K
heating shift = -0.173, -0.199 meV
cell length = 0.54 nm (rough), film = 5 nm
film wavevector pi/t = 0.628 nm^-1
Dispersion scales, upper branch: w(1-cos), w sin of qa/2
Raman: 3.23e-03, 0.654 meV
film: 9.50e-01, 11.176 meV
\end{verbatim}
